\section*{Why two MOSFET scale lengths differ by a factor of pi}

\section*{Question}

I am estimating the shortest usable gate for a symmetric double-gate silicon transistor. The film is 10 nm thick, with 1.5 nm of SiO$_2$ on each side. My calculation of how fast the drain's influence dies away gives a scale length of 5.64 nm. A design rule from another source says that, for my biases and a barrier loss of 50 mV per volt of drain bias, the gate must be at least 1.84 scale lengths long. That gives me 10.4 nm.

A colleague has a scale length of 17.7 nm for the same device and a rule with the multiplier 5.77, and gets 102 nm. We both solved the same electrostatic problem. Which of us is wrong, and what should the gate length be?

\section*{Answer}

Both scale lengths are right, and so are both multipliers, but each of you has paired a length from one convention with a multiplier from the other. To see which belong together, write down the exponential that each length stands for.

\subsection*{The decay that both lengths describe}

Let the film have thickness $t_s=2a$ and permittivity $\varepsilon_s$, and each insulator thickness $t_i=b$ and permittivity $\varepsilon_i$. Current flows along $x$; $y=0$ is mid-film. Assume an undoped film below threshold, with negligible mobile charge. Far from the contacts the potential is then a constant set by the gates. Let $u(x,y)$ be the departure from that constant. It obeys Laplace's equation in each material and vanishes at the gates, $|y|=a+b$.

Look for a disturbance $u=Y(y)e^{-kx}$. Both materials must share the same $k$, because the potentials have to match at every $x$. Laplace's equation gives $Y''=-k^2Y$, so the solution even in $y$ is
\begin{equation}
Y=\begin{cases}\cos ky, & |y|<a,\\ A\sin k(a+b-|y|), & a<|y|<a+b.\end{cases}
\end{equation}
Continuity of $u$ and of the normal displacement $-\varepsilon\,\partial_y u$ at $y=a$ requires
\begin{align}
\cos ka&=A\sin kb,\\
\varepsilon_s\sin ka&=\varepsilon_i A\cos kb .
\end{align}
Dividing the second equation by the first,
\begin{equation}
\tan(ka)\tan(kb)=r,\qquad r=\frac{\varepsilon_i}{\varepsilon_s}.
\label{eq:mode}
\end{equation}
As $k$ grows from zero, the left side rises steadily from zero to infinity before either tangent first diverges. There is therefore one root in that interval, and it is the slowest-decaying even mode. The two conventions name this one root differently:
\begin{equation}
e^{-kx}=e^{-x/\ell}=e^{-\pi x/\Lambda},\qquad
\ell=\frac1k,\qquad \Lambda=\frac{\pi}{k}=\pi\ell .
\end{equation}

For your device $r=3.9/11.7=1/3$, and the root is $k=0.1772$ nm$^{-1}$. Hence $\ell=5.644$ nm, which is your number, and $\Lambda=17.73$ nm, which is your colleague's.

The factor $\pi$ has a geometrical motive. If the permittivities were equal, \eqref{eq:mode} would read $\cos ka\cos kb-\sin ka\sin kb=0$, or $\cos k(a+b)=0$. The first root is $k(a+b)=\pi/2$, so $\Lambda=2(a+b)=t_s+2t_i$. In that case $\Lambda$ is the distance between the gates, 13 nm for your thicknesses. The lower permittivity of SiO$_2$ raises it to 17.7 nm.

\subsection*{How strongly a contact excites the mode}

A multiplier also needs an amplitude. Take each contact as an equipotential across the silicon, with a linear potential drop across the insulator end. For unit contact potential the end profile is $f=1$ in silicon and $f=(a+b-|y|)/b$ in the insulator.

The modes satisfy $(\varepsilon Y_n')'=-k_n^2\varepsilon Y_n$. Multiply by $Y_m$, subtract the same expression with $n$ and $m$ exchanged, and integrate over the upper half. The boundary terms vanish, by symmetry at $y=0$ and because $Y=0$ at the gate. Different modes are thus orthogonal with weight $\varepsilon$, and since $Y(0)=1$ the mid-film amplitude of the slowest mode is
\begin{equation}
c=\frac{\int_0^{a+b}\varepsilon fY\,dy}{\int_0^{a+b}\varepsilon Y^2\,dy}.
\end{equation}
For the numerator, use the mode equation and integrate by parts. The boundary term vanishes because $Y'(0)=0$ and $f(a+b)=0$, while $f'=-1/b$ in the insulator and zero in silicon:
\begin{equation}
k^2\!\int_0^{a+b}\!\varepsilon fY\,dy=\int_0^{a+b}\! f'\varepsilon Y'\,dy
=-\frac{\varepsilon_i}{b}\bigl[Y(a+b)-Y(a)\bigr]=\frac{\varepsilon_i\cos ka}{b}.
\end{equation}
The denominator is
\begin{equation}
\frac{\varepsilon_s a+\varepsilon_iA^2b}{2}
+\frac{\varepsilon_s\sin ka\cos ka-\varepsilon_iA^2\sin kb\cos kb}{2k}.
\end{equation}
The two matching conditions, multiplied together, make the second fraction zero. With $A=\cos ka/\sin kb$,
\begin{equation}
c=\frac{2\varepsilon_i\cos ka}
{k^2b\left[\varepsilon_sa+\varepsilon_i b\cos^2(ka)/\sin^2(kb)\right]}=1.133 .
\end{equation}
It can exceed one because higher modes subtract from it at the contact. The next even mode has a decay constant 3.78 times larger, so it is soon negligible away from the contact.

\subsection*{From the decay to a gate length}

Let $S$ be the source potential measured from the long-channel potential, and $V$ the drain bias. Holding the gate voltage fixed holds $S$ fixed. If $L$ is several times $\ell$, the two contact disturbances simply add at mid-film:
\begin{equation}
u(x,0)\simeq c\left[Se^{-x/\ell}+(S+V)e^{-(L-x)/\ell}\right].
\end{equation}
The product of the two terms does not depend on $x$, so their sum is smallest where they are equal. Each is then the square root of the product:
\begin{equation}
u_{\min}\simeq2c\sqrt{S(S+V)}\,e^{-L/(2\ell)} .
\label{eq:min}
\end{equation}
The 2 in the exponent arises because the barrier lies near mid-channel, roughly $L/2$ from each contact. It is not a third definition of the scale length, though for long gates a plot of barrier loss against $L$ does decay with length $2\ell=11.3$ nm (the local value is 11.5 nm near $L=32$ nm and 13.3 nm near 20 nm).

Electrons face a barrier $S-u_{\min}$, in eV when potentials are in volts. Mid-film is the easiest path, since $\cos ky$ is largest there. Comparing drain biases $V_l$ and $V_h$, the barrier loss per drain volt is
\begin{equation}
D=2cG\,e^{-L/(2\ell)},\qquad
G=\frac{\sqrt{S(S+V_h)}-\sqrt{S(S+V_l)}}{V_h-V_l}.
\end{equation}
Taking the logarithm and solving for $L$,
\begin{equation}
L_{\min}=\nu\ell=\frac{\nu}{\pi}\Lambda,\qquad
\nu=2\ln\frac{2cG}{D}.
\label{eq:rule}
\end{equation}
When the length is multiplied by $\pi$, its multiplier must be divided by $\pi$.

Your multipliers are reproduced by $S=0.5$ V, $V_l=0.05$ V and $V_h=0.6$ V, among other sets with the same $G$:
\begin{align}
G&=\frac{\sqrt{0.55}-\sqrt{0.275}}{0.55}=0.3949,\\
\nu&=2\ln\frac{2(1.133)(0.3949)}{0.05}=5.77,\qquad \frac{\nu}{\pi}=1.837,\\
L_{\min}&=5.77\times5.644\ \text{nm}=1.837\times17.73\ \text{nm}=32.6\ \text{nm}.
\end{align}
A two-dimensional numerical solution of Laplace's equation, which does not use the single-mode approximation, gives 32.5 nm for the same criterion.

The multiplier is not a constant of nature. At the same drain biases, changing $S$ from 0.35 to 0.8 V moves the two-dimensional gate length from 31.7 to 33.3 nm. Allowing twice the barrier loss lowers $\nu$ by $2\ln2$, to 4.38, and the gate length to 24.7 nm (24.4 nm without the single-mode approximation).

\subsection*{What the two mixed answers would do}

Your pairing gives $(\nu/\pi)\ell=L_{\min}/\pi=10.4$ nm; your colleague's gives $\nu\Lambda=\pi L_{\min}=102$ nm. The two-dimensional solution, at the same gate voltage and film geometry, gives these mid-film barriers:
\begin{center}
\begin{tabular}{lcc}
Gate length & $V=0.05$ V & $V=0.6$ V\\
32.6 nm & 0.434 eV & 0.406 eV\\
10.4 nm & 0.097 eV & 0.000 eV
\end{tabular}
\end{center}
At 10.4 nm the drain removes the barrier at this gate voltage. Equation~\eqref{eq:min} should not be used for numbers there, since $L$ is only $1.84\,\ell$ and the disturbances overlap strongly. At 102 nm the barrier loss is 0.10 mV/V, far below the permitted 50 mV/V. That gate controls the channel well, but it is three times longer than your criterion needs.

\subsection*{A difference that the factor $\pi$ does not remove}

Some scale lengths come from approximate formulas. With $\tan z\simeq z+z^3/3$, \eqref{eq:mode} becomes
\begin{equation}
k^2ab\left[1+\tfrac13k^2(a^2+b^2)\right]\simeq r .
\end{equation}
Divide by $rk^2$, and use the leading result $k^2\simeq r/(ab)$ inside the correction:
\begin{equation}
\ell^2\simeq\frac{ab}{r}+\frac{a^2+b^2}{3}
=\frac{\varepsilon_st_st_i}{2\varepsilon_i}+\frac{t_s^2}{12}+\frac{t_i^2}{3}.
\end{equation}
The first term alone is the thin-film formula, valid when $ka$ and $kb$ are small. Here it gives $\sqrt{22.5}=4.74$ nm, 16\% below the root of \eqref{eq:mode}.

Another formula assumes a parabola, $u=u_0(x)(1-\beta y^2)$, and a linear drop in the insulator. Matching displacement at $y=a$ gives $2\varepsilon_s\beta a=\varepsilon_i(1-\beta a^2)/b$, so $1/\beta=2ab/r+a^2$. Laplace's equation imposed at $y=0$ gives $u_0''=2\beta u_0$, and therefore
\begin{equation}
\ell^2=\frac1{2\beta}=\frac{ab}{r}+\frac{a^2}{2}
=\frac{\varepsilon_st_st_i}{2\varepsilon_i}+\frac{t_s^2}{8}.
\end{equation}
This yields $\sqrt{35}=5.92$ nm, 4.8\% above the root.

Both formulas estimate $\ell$, not $\Lambda$. With $\nu=5.77$ held fixed, the thin-film value suggests a 27.4 nm gate, whose barrier loss in the two-dimensional solution is 78 mV/V. The parabolic value suggests 34.1 nm and 43 mV/V. So convert the convention first, then ask whether the formula is accurate enough for your thicknesses.

\subsection*{How far to trust 32.6 nm}

The calculation assumes abrupt, equipotential contacts. Contacts made of doped silicon deplete slightly where they meet the channel. For a contact density of $10^{20}$ cm$^{-3}$, the charge-free end fields imply depletion depths of roughly 0.4 nm at the source and 0.9 nm at the drain. These are rough figures, since the Debye length there is also 0.4 nm. Part of the potential drop then falls inside the contacts, which weakens the disturbance in the channel. A self-consistent Poisson solution with such contacts puts about 50 mV inside the source and 110 mV inside the drain at high bias. It lowers the barrier loss at 32.6 nm to 40--43 mV/V, so the gate could be about 2 nm shorter. This is the largest of the contact corrections to the mid-film criterion; the choice of criterion, below, can move the length further and in the opposite direction. At a given field the depth varies inversely with doping, so lightly doped extensions matter more. Other treatments of the insulator ends move $L_{\min}$ by $-0.3$ to $+0.1$ nm. Electrons spilling into the channel from contacts held at fixed potential leave the barrier loss at about 50 mV/V.

Other effects leave the factor $\pi$ untouched but change the leakage, the threshold or the multiplier:
\begin{itemize}
\item Restoring the barrier with the gate takes about 57 mV per drain volt, not 50, because $u_{\min}$ also grows with $S$. A rule based on threshold shift therefore has a larger $\nu$: with ideal contacts, 50 mV/V needs 34.0 nm if the mid-film barrier is restored. If the diffusion current is held constant instead, including its factor $1-e^{-qV/k_BT}$, the shift at 32.6 nm is about 70 mV/V and the length needed is about 37 nm.
\item Source-to-drain tunnelling, estimated for a parabolic barrier top and a mass of $0.19\,m_e$ at 300 K, raises the current over the barrier by about 8\%.
\item Confinement in a flat, hard-walled film raises the lowest level by 4 or 20 meV, for masses of 0.92 and $0.19\,m_e$; at the barrier top, where the potential curves across the film, the rise is 8 or 24 meV. Electrons sample the whole thickness, so the length for 50 mV/V depends on what is measured: about 32.0 nm for the lowest subband and 33.3 nm for the effective barrier of the diffusion current (35.4 nm if its factor $1-e^{-qV/k_BT}$ is counted), against 32.5 nm at mid-film.
\item Heating from 300 to 360 K multiplies $e^{-W/k_BT}$ by about 14 for a fixed $W=0.406$ eV. That barrier is measured from the source band edge. In a degenerate $10^{20}$ cm$^{-3}$ source the Fermi level lies about 60 meV higher, and the exponential factor measured from it is about 8 if $W$ is fixed and the Fermi level falls slightly on heating, or about 9 if the barrier above the Fermi level is fixed.
\item With ideal contacts the oxide field at the drain edge is the imposed value $(S+V_h)/t_i=7.3$ MV/cm; with depleted $10^{20}$ cm$^{-3}$ contacts the mean field at the drain junction is about 5 MV/cm. Against a rough breakdown field of 10 MV/cm, gate leakage and reliability need a separate check. So does band-to-band leakage, since the drop from barrier top to drain, 1.0 eV, is close to the 1.12 eV gap.
\end{itemize}

The derivation does not cover strong inversion, a heavily doped body or a different gate geometry, where \eqref{eq:mode} or the amplitude must be worked out again. For any rule you are given, find out whether its exponential is $e^{-x/\ell}$ or $e^{-\pi x/\Lambda}$, and which barrier loss and biases fixed its multiplier. The numerical output below lists the values of the main calculation.

\section*{Table of computed values}
\begin{verbatim}
film, insulator: 10.0, 1.5 nm
relative permittivities Si, SiO2: 11.7, 3.9
S, low and high drain bias: 0.5, 0.05, 0.6 V
allowed barrier loss D: 50.0 mV/V
k: 0.1772 1/nm
decay length ell: 5.644 nm
pi-convention length Lam: 17.730 nm
k from 2D Laplace decay: 0.1772 1/nm
next even mode, k ratio: 3.781
equal permittivities, Lam on grid: 13.000 nm
thin-film ell: 4.743 nm
parabolic ell: 5.916 nm
thin-film error: -16.0 %
parabolic error: 4.8 %
mode amplitude c: 1.133
c from 2D Laplace: 1.134
bias factor G: 0.3949
multiplier of ell, nu: 5.770
multiplier of Lam, nu/pi: 1.837
nu if D is doubled: 4.384
L_min, formula: 32.57 nm
L_min, 2D Laplace: 32.49 nm
mixed, too short: 10.37 nm
mixed, too long: 102.31 nm
barrier at L_min, low drain: 0.434 V
barrier at L_min, high drain: 0.406 V
barrier too short, low drain: 0.097 V
barrier too short, high drain: 0.000 V
2D barrier loss at L_min: 49.68 mV/V
2D barrier loss, too long: 0.104 mV/V
gate length nu*thin-film ell: 27.37 nm
2D barrier loss there: 77.9 mV/V
gate length nu*parabolic ell: 34.14 nm
2D barrier loss there: 43.3 mV/V
threshold shift at L_min: 57.5 mV/V
Neglected effects, estimates at L_min
contact electron density: 1.0e+20 cm^-3
barrier loss with electron spill: 50.0 mV/V
spill shift of L_min: 0.07 nm
source depletion depth: 0.40 nm
drain depletion depth: 0.90 nm
insulator-end shifts: -0.27, 0.13 nm
source-drain tunnelling current factor: 1.077
confinement, masses 0.92 and 0.19: 4.1, 19.8 meV
oxide barrier, mass (rough): 3.1 eV, 0.4 m_e
gate WKB transmission: 3.7e-08
largest oxide field, drain edge: 7.3 MV/cm
channel-to-drain energy drop: 1.006 eV
thermal leakage factor, 300 to 360 K: 13.7
\end{verbatim}
